# Extrapolating Oxide Capacitance from the Logarithmic Slope in Accumulation: a numerical check

```python
"""
Result under test, for an MOS capacitor in accumulation:
    sqrt(d ln C / dV) = (1 - C/Cox) / sqrt(2*phi),  phi = kT/q,
when the semiconductor charge is Q = Q0*exp(psi/(2*phi)).
V: gate voltage from flat band; psi: surface potential; C = dQ/dV;
Cox: oxide capacitance; Cs = dQ/dpsi. Charges and capacitances are per area.
The program uses SI units internally. Synthetic curves with dopant charge,
Fermi statistics and quantum confinement measure the error of extrapolation.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.interpolate import make_interp_spline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, gamma

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
temperature = 300.0
phi = kB * temperature / q
donors = 1e23
eps_si = 11.7 * const.epsilon_0
eps_ox = 3.9 * const.epsilon_0
oxide_thickness = 4e-9
Cox = eps_ox / oxide_thickness
mass_l, mass_t = 0.916, 0.19
window = (0.25, 0.45)
high_window = (1.0, 1.4)
to_uF = 100.0  # F/m2 to uF/cm2, also C/m2 to uC/cm2


def boltzmann_charge(u, thermal=phi):
    return np.sqrt(2 * eps_si * q * donors * thermal * (np.exp(u) - u - 1))


# Pure exponential charge: solve the voltage equation, then differentiate.
mp.mp.dps = 35
Q0 = float(np.sqrt(2 * eps_si * q * donors * phi))


def exponential_charge_at_voltage(V):
    scale = 2 * mp.mpf(phi) * Cox
    return scale * mp.lambertw(Q0 / scale * mp.exp(V / (2 * mp.mpf(phi)))).real


pure_rows = []
for voltage in (0.25, 0.35, 0.45):
    charge = exponential_charge_at_voltage(mp.mpf(voltage))
    voltage_back = 2 * phi * mp.log(charge / Q0) + charge / Cox
    assert abs(voltage_back - voltage) < 1e-12
    cap = mp.diff(exponential_charge_at_voltage, voltage)
    cap_slope = mp.diff(exponential_charge_at_voltage, voltage, 2)
    ordinate = mp.sqrt(cap_slope / cap)
    line = (1 - cap / Cox) / mp.sqrt(2 * phi)
    assert abs(ordinate / line - 1) < 1e-8
    pure_rows.append((voltage, float(cap), float(ordinate), float(line)))

# Leading dopant correction to phi * d(ln Cs)/d(psi).
scaled_charge = lambda u: mp.sqrt(mp.exp(u) - u - 1)
u_test = mp.mpf(12)
log_slope = mp.diff(scaled_charge, u_test, 2) / mp.diff(scaled_charge, u_test)
correction = (log_slope - mp.mpf(1) / 2) * mp.exp(u_test)
assert abs(correction / (1 - u_test / 2) - 1) < 0.01


# Normalized Fermi integrals, by the trapezoidal rule in sqrt(energy).
fermi_nodes = np.arange(0, 9, 0.05)


def fermi_integral(order, eta):
    eta = np.asarray(eta, dtype=float)
    occupation = expit(eta[..., None] - fermi_nodes**2)
    weight = 2 * fermi_nodes ** (2 * order + 1) * 0.05
    return np.sum(weight * occupation, axis=-1) / gamma(order + 1)


dos_mass = np.sqrt(mass_l * mass_t**2)
Nc = 12 * dos_mass * (m0 * kB * temperature / (2 * np.pi * hbar**2)) ** 1.5
eta_bulk = brentq(lambda x: float(fermi_integral(0.5, x)) - donors / Nc, -15, 2)


def fermi_charge(u):
    pressure = fermi_integral(1.5, eta_bulk + u) - fermi_integral(1.5, eta_bulk)
    return np.sqrt(2 * eps_si * q * phi * (Nc * pressure - donors * u))


# Finite-difference Poisson solver, shared by classical and quantum densities.
step_z = 0.2e-9
z = np.arange(301) * step_z


def classical_boltzmann(potential):
    return donors * np.exp(potential / phi)


def classical_fermi(potential):
    return Nc * fermi_integral(0.5, eta_bulk + potential / phi)


def subband_density(potential):
    density = np.zeros(len(z))
    # valley count, mass normal to the oxide, density-of-states mass in plane
    valleys = ((2, mass_l, mass_t), (4, mass_t, np.sqrt(mass_l * mass_t)))
    for count, mass_z, mass_plane in valleys:
        kinetic = hbar**2 / (2 * mass_z * m0 * step_z**2 * q)
        energy, wave = eigh_tridiagonal(
            2 * kinetic - potential[1:-1], -kinetic * np.ones(len(z) - 3),
            select='v', select_range=(-1.0, 0.4))
        sheet = count * mass_plane * m0 * kB * temperature / (np.pi * hbar**2)
        filling = sheet * np.log1p(np.exp(eta_bulk - energy / phi))
        density[1:-1] += (wave**2 @ filling) / step_z
    return density


def quantum_density(potential):
    # The remote hard wall is numerical, so the deep region is classical.
    weight = np.clip((40e-9 - z) / 10e-9, 0, 1)
    return (weight * subband_density(potential)
            + (1 - weight) * classical_fermi(potential))


def solve_poisson(surface_potential, guess, density_model):
    potential = guess.copy()
    potential[0], potential[-1] = surface_potential, 0.0
    for outer in range(100):
        density = density_model(potential)
        new = potential.copy()
        for inner in range(60):
            predicted = density[1:-1] * np.exp((new[1:-1] - potential[1:-1]) / phi)
            residual = ((new[2:] - 2 * new[1:-1] + new[:-2]) / step_z**2
                        - q / eps_si * (predicted - donors))
            bands = np.ones((3, len(z) - 2)) / step_z**2
            bands[1] = -2 / step_z**2 - q * predicted / (eps_si * phi)
            update = solve_banded((1, 1), bands, -residual)
            new[1:-1] += np.clip(update, -0.05, 0.05)
            if np.max(abs(update)) < 1e-10:
                break
        else:
            raise AssertionError("Poisson Newton iteration did not converge")
        change = np.max(abs(new - potential))
        potential = new
        if change < 1e-7:
            surface_density = density_model(potential)[0]
            field = ((potential[0] - potential[1]) / step_z
                     + step_z * q * (surface_density - donors) / (2 * eps_si))
            return eps_si * field, potential
    raise AssertionError("density iteration did not converge")


u_check = 4.5
initial = u_check * phi * np.exp(-z / 5e-9)
numerical_B, _ = solve_poisson(u_check * phi, initial, classical_boltzmann)
numerical_F, _ = solve_poisson(u_check * phi, initial, classical_fermi)
error_B = numerical_B / boltzmann_charge(u_check) - 1
error_F = numerical_F / float(fermi_charge(u_check)) - 1
assert abs(error_B) < 0.01 and abs(error_F) < 0.01
flat_density = subband_density(np.zeros(len(z)))
assert np.max(abs(flat_density[100:151] / donors - 1)) < 0.01


# Extrapolate using only charge as a function of gate voltage.
def extrapolate(psi, charge, limits):
    gate = psi + charge / Cox
    assert gate[0] < limits[0] and gate[-1] > limits[1]
    curve = make_interp_spline(gate, charge, k=5)
    V = np.linspace(*limits, 60)
    C = curve(V, 1)
    y = np.sqrt(curve(V, 2) / C)
    slope, intercept = np.polyfit(C * to_uF, y, 1)
    misfit = np.max(abs(y - slope * C * to_uF - intercept)) / np.max(y)
    return -intercept / slope / to_uF, 1 / (2 * intercept**2), misfit, C[-1]


u_grid = np.arange(1.0, 9.01, 0.1)
psi_grid = u_grid * phi
Q_B, Q_F = boltzmann_charge(u_grid), fermi_charge(u_grid)
fit_B = extrapolate(psi_grid, Q_B, window)
fit_high = extrapolate(psi_grid, Q_B, high_window)
fit_F = extrapolate(psi_grid, Q_F, window)
phi_hot = kB * 400 / q
fit_hot = extrapolate(u_grid * phi_hot, boltzmann_charge(u_grid, phi_hot), window)
assert abs(fit_B[0] / Cox - 1) < 0.02
assert abs(fit_high[0] / Cox - 1) < 0.5 * abs(fit_B[0] / Cox - 1)

# General identity on a charge law that is not exponential.
gate_F = psi_grid + Q_F / Cox
by_voltage = make_interp_spline(gate_F, Q_F, k=5)
by_surface = make_interp_spline(psi_grid, Q_F, k=5)
inside = slice(15, -15)
C_F = by_voltage(gate_F, 1)[inside]
left = by_voltage(gate_F, 2)[inside] / C_F
right = ((1 - C_F / Cox)**2
         * (by_surface(psi_grid, 2) / by_surface(psi_grid, 1))[inside])
assert np.max(abs(left / right - 1)) < 1e-3

u_quantum = np.arange(1.5, 8.01, 0.5)
Q_quantum = []
profile = u_quantum[0] * phi * np.exp(-z / 8e-9)
previous = u_quantum[0]
for u in u_quantum:
    charge, profile = solve_poisson(u * phi, profile * u / previous, quantum_density)
    Q_quantum.append(charge)
    previous = u
Q_quantum = np.array(Q_quantum)
fit_Q = extrapolate(u_quantum * phi, Q_quantum, window)
assert fit_F[0] < fit_B[0] and fit_Q[0] < fit_F[0]

# Bias-following traps that do not answer the small signal.
u_top = brentq(lambda u: u * phi + boltzmann_charge(u) / Cox - window[1], 1, 8)
Q_top = boltzmann_charge(u_top)


def surface_capacitance(psi):
    u = psi / phi
    return Q0 / phi * (np.exp(u) - 1) / (2 * np.sqrt(np.exp(u) - u - 1))


def trap_ordinate(trap_capacitance):
    h = 1e-5
    psi = u_top * phi + np.array([-h, h])
    Cs = surface_capacitance(psi)
    C = Cox * Cs / (Cox + Cs)
    V = psi + (boltzmann_charge(psi / phi) + trap_capacitance * psi) / Cox
    return np.sqrt(np.diff(np.log(C))[0] / np.diff(V)[0])


Cs_top = surface_capacitance(u_top * phi)
trap_factor = lambda Ct: np.sqrt((Cox + Cs_top) / (Cox + Cs_top + Ct))
large_trap = 0.3 * Cox
assert abs(trap_ordinate(large_trap) / trap_ordinate(0) / trap_factor(large_trap) - 1) < 1e-5
trap_density = 1e11  # per cm2 per eV
Cit = q * trap_density * 1e4

# WKB scale of direct tunnelling, with the thermal flux as attempt rate.
barrier, oxide_mass, frequency = 3.1, 0.4, 1e5
oxide_drop = Q_top / Cox
depth = np.linspace(0, oxide_thickness, 1001)
height = barrier - oxide_drop * depth / oxide_thickness
decay = np.sqrt(2 * oxide_mass * m0 * q * height) / hbar
exponent = 2 * np.sum((decay[1:] + decay[:-1]) / 2) * (depth[1] - depth[0])
surface_density = donors * np.exp(u_top)
thermal_flux = surface_density * np.sqrt(kB * temperature / (2 * np.pi * mass_l * m0))
leakage = q * thermal_flux * np.exp(-exponent)
leak_ratio = leakage / phi / (2 * np.pi * frequency * fit_B[3])

print(f"Temperature: {temperature:.0f} K; kT/q: {phi*1e3:.3f} mV")
print(f"Donor density: {donors/1e6:.2e} cm^-3")
print(f"Oxide thickness: {oxide_thickness*1e9:.2f} nm")
print(f"Relative permittivity, Si: {eps_si/const.epsilon_0:.1f}; SiO2: {eps_ox/const.epsilon_0:.1f}")
print(f"True Cox: {Cox*to_uF:.5f} uF/cm2 = {Cox:.4e} F/m2")
print(f"Charge prefactor Q0: {Q0*to_uF:.5f} uC/cm2")
print(f"Ideal intercept: {1/np.sqrt(2*phi):.4f} V^-1/2")
print(f"Ideal slope: {-1/np.sqrt(2*phi)/(Cox*to_uF):.4f} V^-1/2 per uF/cm2")
print("Pure exponential charge:")
for V, C, y, line in pure_rows:
    print(f" V={V:.2f} V: C={C*to_uF:.5f} uF/cm2, C/Cox={C/Cox:.4f}")
    print(f"  ordinate={y:.5f}, line={line:.5f} V^-1/2")
print(f"Dopant correction at u={float(u_test):.0f}, times exp(u): {float(correction):.4f}")
print(f" its leading formula: {float(1-u_test/2):.4f}")
print(f"Poisson solver error at u={u_check}: Boltzmann {100*error_B:.3f} %, Fermi {100*error_F:.3f} %")
print(f"Fit window: {window[0]:.2f} to {window[1]:.2f} V")
print(f"High fit window: {high_window[0]:.2f} to {high_window[1]:.2f} V")
for label, fit in (("Boltzmann+dopants", fit_B), ("Boltzmann, high window", fit_high),
                   ("Boltzmann, 400 K", fit_hot), ("Fermi classical", fit_F),
                   ("Fermi quantum", fit_Q)):
    print(f"{label}: zero={fit[0]*to_uF:.5f} uF/cm2, error={100*(fit[0]/Cox-1):+.2f} %")
    print(f" EOT={eps_ox/fit[0]*1e9:.3f} nm, largest C/Cox={fit[3]/Cox:.4f}")
    print(f" apparent kT/q={fit[1]*1e3:.2f} mV, max misfit/max ordinate={100*fit[2]:.2f} %")
print(f"Si masses: {mass_l:.3f}, {mass_t:.3f} m0; Nc: {Nc/1e6:.3e} cm^-3")
print(f"Boltzmann state at {window[1]:.2f} V: psi/phi={u_top:.3f}, psi={u_top*phi:.4f} V")
print(f" Q={Q_top*to_uF:.4f} uC/cm2; Cs={Cs_top*to_uF:.4f} uF/cm2")
print(f" surface density={surface_density/1e6:.3e} cm^-3; ratio to Nc={surface_density/Nc:.3f}")
print(f" oxide field={Q_top/eps_ox/1e8:.3f} MV/cm; oxide drop={oxide_drop:.4f} V")
print(f"Trap density: {trap_density:.1e} cm^-2 eV^-1; Cit={Cit*to_uF:.4f} uF/cm2")
print(f" trap change of ordinate: {100*(trap_factor(Cit)-1):.3f} %")
print(f"Tunnel barrier: {barrier:.1f} eV; oxide mass: {oxide_mass:.1f} m0")
print(f" WKB exponent={exponent:.2f}; leakage scale={leakage/1e4:.2e} A/cm2")
print(f" leakage conductance/(omega C) at {frequency/1e3:.0f} kHz: {leak_ratio:.2e}")
print("checks complete")
```

Printed output:

```
Temperature: 300 K; kT/q: 25.852 mV
Donor density: 1.00e+17 cm^-3
Oxide thickness: 4.00 nm
Relative permittivity, Si: 11.7; SiO2: 3.9
True Cox: 0.86328 uF/cm2 = 8.6328e-03 F/m2
Charge prefactor Q0: 0.02929 uC/cm2
Ideal intercept: 4.3978 V^-1/2
Ideal slope: -5.0943 V^-1/2 per uF/cm2
Pure exponential charge:
 V=0.25 V: C=0.65962 uF/cm2, C/Cox=0.7641
  ordinate=1.03750, line=1.03750 V^-1/2
 V=0.35 V: C=0.71401 uF/cm2, C/Cox=0.8271
  ordinate=0.76046, line=0.76046 V^-1/2
 V=0.45 V: C=0.74698 uF/cm2, C/Cox=0.8653
  ordinate=0.59250, line=0.59250 V^-1/2
Dopant correction at u=12, times exp(u): -5.0005
 its leading formula: -5.0000
Poisson solver error at u=4.5: Boltzmann 0.226 %, Fermi 0.187 %
Fit window: 0.25 to 0.45 V
High fit window: 1.00 to 1.40 V
Boltzmann+dopants: zero=0.86927 uF/cm2, error=+0.69 %
 EOT=3.972 nm, largest C/Cox=0.8703
 apparent kT/q=28.98 mV, max misfit/max ordinate=0.22 %
Boltzmann, high window: zero=0.86348 uF/cm2, error=+0.02 %
 EOT=3.999 nm, largest C/Cox=0.9594
 apparent kT/q=26.23 mV, max misfit/max ordinate=0.01 %
Boltzmann, 400 K: zero=0.87427 uF/cm2, error=+1.27 %
 EOT=3.950 nm, largest C/Cox=0.8257
 apparent kT/q=40.00 mV, max misfit/max ordinate=0.27 %
Fermi classical: zero=0.85194 uF/cm2, error=-1.31 %
 EOT=4.053 nm, largest C/Cox=0.8630
 apparent kT/q=26.33 mV, max misfit/max ordinate=0.42 %
Fermi quantum: zero=0.80896 uF/cm2, error=-6.29 %
 EOT=4.269 nm, largest C/Cox=0.7826
 apparent kT/q=37.75 mV, max misfit/max ordinate=0.03 %
Si masses: 0.916, 0.190 m0; Nc: 2.738e+19 cm^-3
Boltzmann state at 0.45 V: psi/phi=4.611, psi=0.1192 V
 Q=0.2856 uC/cm2; Cs=5.7910 uF/cm2
 surface density=1.006e+19 cm^-3; ratio to Nc=0.368
 oxide field=0.827 MV/cm; oxide drop=0.3308 V
Trap density: 1.0e+11 cm^-2 eV^-1; Cit=0.0160 uF/cm2
 trap change of ordinate: -0.120 %
Tunnel barrier: 3.1 eV; oxide mass: 0.4 m0
 WKB exponent=44.40; leakage scale=2.37e-13 A/cm2
 leakage conductance/(omega C) at 100 kHz: 1.94e-11
checks complete
```
